# Why superconductivity raises the tunnel splitting of oxygen-trapped hydrogen in niobium: verification in Python

```python
"""Tunnel splitting of a trapped proton in a normal and a superconducting metal.

Result under test:  J_s / J_n = (e * gap / (2 * J_n))**K
J_n, J_s : tunnel splitting with normal / superconducting electrons
gap      : BCS gap parameter (electron-hole pairs cost at least 2*gap)
K        : coupling; the normal pair spectrum of V_left - V_right is 2*K*omega
R(omega) : superconducting pair spectrum divided by the normal one
J0       : bare splitting, wc : upper cutoff of the pair energies
Energies are in meV with hbar = 1, except on the lattices (hopping = 1).
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import curve_fit
from scipy.special import digamma, ellipe, ellipk

J_n, gap, K, temperature = 0.2, 1.5, 0.05, 0.2
kB = const.k / const.e * 1e3
kT = kB * temperature


def pair_ratio(w, d):
    """Closed form of R for a scalar potential, w >= 2 d."""
    m = ((w - 2 * d) / (w + 2 * d)) ** 2
    return (1 + 2 * d / w) * ellipe(m) - 4 * d / (w + 2 * d) * ellipk(m)


def pair_ratio_direct(w, d):
    """R from the sum over two quasiparticles with its coherence factor."""
    def integrand(theta):
        e1 = w / 2 + (w / 2 - d) * math.sin(theta)
        e2 = w - e1
        return (e1 * e2 + d * d) / math.sqrt((e1 + d) * (e2 + d))
    return quad(integrand, -math.pi / 2, math.pi / 2)[0] / w


# --- Pair spectrum and the weight piled up above the gap
for x in (2.001, 3.0, 6.0, 20.0):
    assert abs(pair_ratio(x, 1.0) - pair_ratio_direct(x, 1.0)) < 1e-7
pileup = quad(lambda y: pair_ratio(math.exp(y), 1.0) - 1,
              math.log(2), math.log(2e4), limit=200)[0]
assert abs(pileup - (math.log(4) - 1)) < 1e-5


# --- Electron ground-state overlap for a scatterer on neighbouring ring sites
def ring_matrix(n, v, d):
    h = -(np.roll(np.eye(n), 1, axis=0) + np.roll(np.eye(n), -1, axis=0))
    h[0, 0] += v
    if d == 0:
        return h
    return np.block([[h, d * np.eye(n)], [d * np.eye(n), -h]])


def minus_log_overlap(n, v, d):
    vectors = np.linalg.eigh(ring_matrix(n, v, d))[1]
    if d == 0:
        occ = vectors[:, :n // 2]
        moved = np.roll(occ, 1, axis=0)
        spins = 2
    else:
        occ = vectors[:, :n]
        moved = np.vstack([np.roll(occ[:n], 1, axis=0),
                           np.roll(occ[n:], 1, axis=0)])
        spins = 1
    return -spins * np.linalg.slogdet(occ.T @ moved)[1]


v_ring, n_ring = 0.1, 402
K_ring = v_ring ** 2 / (2 * math.pi ** 2)   # golden-rule value, half filling
normal_small = minus_log_overlap(102, v_ring, 0)
normal_large = minus_log_overlap(n_ring, v_ring, 0)
super_a = minus_log_overlap(n_ring, v_ring, 0.05)
super_b = minus_log_overlap(n_ring, v_ring, 0.10)
K_from_size = (normal_large - normal_small) / math.log(n_ring / 102)
K_from_gap = (super_a - super_b) / math.log(2)
# Tolerances cover band curvature, of relative order gap^2 with logarithms.
assert abs(K_from_size / K_ring - 1) < 0.03
assert abs(K_from_gap / K_ring - 1) < 0.03
spacing = 4 * math.pi / n_ring
ring_gain = (normal_large - super_a) / K_ring
ring_gain_theory = math.log(math.exp(1 + np.euler_gamma) * 0.05 / (2 * spacing))
assert abs(ring_gain / ring_gain_theory - 1) < 0.04


# --- Proton coupled to many-electron states: splitting = J0 * overlap
def many_body(h, filled):
    size = len(h)
    states = [sum(1 << i for i in c)
              for c in itertools.combinations(range(size), filled)]
    index = {s: i for i, s in enumerate(states)}
    links = [(p, q) for p in range(size) for q in range(size) if h[p, q] != 0]
    big = np.zeros((len(states), len(states)))
    for s in states:
        for p, q in links:
            if not (s >> q) & 1:
                continue
            removed = s ^ (1 << q)
            if (removed >> p) & 1:
                continue
            swaps = (bin(s & ((1 << q) - 1)).count("1")
                     + bin(removed & ((1 << p) - 1)).count("1"))
            big[index[removed | (1 << p)], index[s]] += (-1) ** swaps * h[p, q]
    return big


n_small, bare_small = 6, 0.02
left = ring_matrix(n_small, 1.0, 0.5)
shift = np.roll(np.arange(n_small), 1)
order = np.concatenate([shift, shift + n_small])
right = left[np.ix_(order, order)]
big_left, big_right = many_body(left, n_small), many_body(right, n_small)
hop = -bare_small / 2 * np.eye(len(big_left))
levels = eigh(np.block([[big_left, hop], [hop, big_right]]),
              eigvals_only=True, subset_by_index=[0, 1])
reduction_exact = (levels[1] - levels[0]) / bare_small
reduction_overlap = math.exp(-minus_log_overlap(n_small, 1.0, 0.5))
assert reduction_overlap < 0.99
assert abs(reduction_exact - reduction_overlap) < 2e-4


# --- Two-level system with a discretized bath, solved by diagonalization
def bath(edges, ratio):
    freq, disp = [], []
    for a, b in zip(edges[:-1], edges[1:]):
        weight = quad(lambda w: 2 * K * w * ratio(w), a, b)[0]
        if a > 0:
            inverse = quad(lambda w: 2 * K * ratio(w) / w, a, b)[0]
            w_mode = math.sqrt(weight / inverse)
        else:
            w_mode = quad(lambda w: 2 * K * w * w * ratio(w), a, b)[0] / weight
        freq.append(w_mode)
        disp.append(math.sqrt(weight) / w_mode)
    return np.array(freq), np.array(disp)


def parity_blocks(freq, disp, bare, quanta):
    """Exact matrix elements in a displaced basis with limited quanta."""
    basis = [s for n in range(quanta + 1) for s in
             itertools.combinations_with_replacement(range(len(freq)), n)]
    index = {s: i for i, s in enumerate(basis)}
    create = np.zeros((len(basis), len(basis)))
    for s in basis:
        if len(s) < quanta:
            for k in range(len(freq)):
                new = tuple(sorted(s + (k,)))
                create[index[new], index[s]] = disp[k] * math.sqrt(new.count(k))
    raising, lowering = np.eye(len(basis)), np.eye(len(basis))
    power = np.eye(len(basis))
    for n in range(1, quanta + 1):
        power = power @ create / n
        raising += power
        lowering += (-1) ** n * power.T
    sign = np.array([(-1.0) ** len(s) for s in basis])
    flip = sign[:, None] * (raising @ lowering) * math.exp(-0.5 * disp @ disp)
    energy = np.diag([sum(freq[k] for k in s) for s in basis])
    return energy - bare / 2 * flip, energy + bare / 2 * flip


def gapped_splitting(wc, bare, quanta):
    edges = np.geomspace(2 * gap, wc, 11)
    even, odd = parity_blocks(*bath(edges, lambda w: pair_ratio(w, gap)),
                              bare, quanta)
    return np.linalg.eigvalsh(odd)[0] - np.linalg.eigvalsh(even)[0]


def damped(t, amplitude, rate, frequency, phase):
    return amplitude * np.exp(-rate * t) * np.cos(frequency * t + phase)


def normal_oscillation(wc, bare, step):
    low = np.linspace(0, 0.6, int(round(0.6 / step)) + 1)
    edges = np.concatenate([low, np.geomspace(0.6, wc, 13)[1:]])
    even, odd = parity_blocks(*bath(edges, lambda w: 1.0), bare, 2)
    e0, ground = eigh(even, subset_by_index=[0, 0])
    energies, vectors = np.linalg.eigh(odd)
    weights = (vectors.T @ ground[:, 0]) ** 2
    times = np.linspace(4 / J_n, 25 / J_n, 300)
    signal = np.cos(np.outer(times, energies - e0[0])) @ weights
    fit = curve_fit(damped, times, signal, p0=[0.9, 0.015, J_n, 0.0])[0]
    return abs(fit[2]), fit[1]


def bare_splitting(wc):
    return J_n * (wc / J_n) ** K


wc = 20.0
J0 = bare_splitting(wc)
J0_closed = J0 * (J0 / wc) ** (K / (1 - K))
assert abs(J0_closed / J_n - 1) < 1e-10
Jn_bath, rate_bath = normal_oscillation(wc, J0, 0.02)
Jn_coarse, _ = normal_oscillation(wc, J0, 0.03)
Js_bath = gapped_splitting(wc, J0, 2)
Js_more = gapped_splitting(wc, J0, 3)
Jn_high, _ = normal_oscillation(2 * wc, bare_splitting(2 * wc), 0.02)
Js_high = gapped_splitting(2 * wc, bare_splitting(2 * wc), 2)

log_gain = K * math.log(math.e * gap / (2 * J_n))
J_s = J_n * math.exp(log_gain)
# Tolerances cover terms of order K^2, the finite cutoff wc and the fit of a
# damped oscillation.
assert abs(Jn_bath / J_n - 1) < 0.015
assert abs(Js_bath / J_s - 1) < 0.01
assert abs(math.log(Js_bath / Jn_bath) - log_gain) < 0.015
assert abs(math.log(Js_high / Jn_high) - math.log(Js_bath / Jn_bath)) < 0.005
assert abs(Jn_coarse / Jn_bath - 1) < 0.005
assert abs(Js_more / Js_bath - 1) < 1e-3
rate_zero = math.pi * K * J_n / 2
assert abs(rate_bath / rate_zero - 1) < 0.15


# --- Temperature: level shift and damping by normal electrons
def thermal_integrand(w):
    return 2 * w / math.expm1(w / kT) / (w + J_n)


thermal_integral = quad(thermal_integrand, 1e-10, 2.0, weight="cauchy",
                        wvar=J_n, limit=400)[0]
x_thermal = J_n / (2 * math.pi * kT)
thermal_closed = digamma(1j * x_thermal).real - math.log(x_thermal)
assert abs(-thermal_integral - thermal_closed) < 1e-5


def fermi_pairs(transfer, t):
    """Number of electron-hole transitions that take up energy 'transfer'."""
    def occupied(e):
        return 0.5 * (1 - math.tanh(e / (2 * t)))
    return quad(lambda e: occupied(e) * (1 - occupied(e + transfer)),
                -40 * t - abs(transfer), 40 * t + abs(transfer), limit=400)[0]


kT_warm = kB * 9.0
warm_sum = fermi_pairs(J_n, kT_warm) + fermi_pairs(-J_n, kT_warm)
assert abs(warm_sum / (J_n / math.tanh(J_n / (2 * kT_warm))) - 1) < 1e-6
rate_warm = math.pi * K / 2 * warm_sum

# --- Sizes of other neglected effects
finite_J = K * quad(lambda w: pair_ratio(w, gap) * J_n ** 2
                    / (w * (w * w - J_n ** 2)), 2 * gap, np.inf)[0]
asymmetry = 0.05
biased_ratio = math.sqrt((J_s ** 2 + asymmetry ** 2)
                         / (J_n ** 2 + asymmetry ** 2))
gap_change = K * math.log(1.1)
to_GHz = const.e * 1e-3 / const.h / 1e9

print("INPUTS (round model values)")
print(f"normal splitting J_n            {J_n:.3f} meV")
print(f"gap parameter                   {gap:.3f} meV")
print(f"pair threshold 2*gap            {2 * gap:.3f} meV")
print(f"coupling K                      {K:.3f} (no unit)")
print(f"temperature                     {temperature:.2f} K")
print(f"thermal energy kT               {kT:.4f} meV")
print("RESULT")
print(f"e*gap/(2*J_n)                   {math.e * gap / (2 * J_n):.3f} (no unit)")
print(f"gain from missing pairs, ln     {K * math.log(2 * gap / J_n):.4f}")
print(f"loss from pile-up, ln           {K * pileup:.4f}")
print(f"net ln(J_s/J_n)                 {log_gain:.4f}")
print(f"ratio J_s/J_n                   {J_s / J_n:.4f}")
print(f"superconducting splitting J_s   {J_s:.4f} meV")
print(f"increase J_s-J_n                {J_s - J_n:.4f} meV")
print(f"increase as frequency           {(J_s - J_n) * to_GHz:.2f} GHz")
print("PAIR SPECTRUM")
print(f"R at threshold                  {pair_ratio(2 * gap, gap):.4f}")
print(f"R at 4*gap                      {pair_ratio(4 * gap, gap):.4f}")
print(f"R at 10*gap                     {pair_ratio(10 * gap, gap):.4f}")
print(f"pile-up integral                {pileup:.5f}")
print("ELECTRON OVERLAPS ON A RING (hopping = 1)")
print(f"K, golden rule                  {K_ring:.4e}")
print(f"K, normal size dependence       {K_from_size:.4e}")
print(f"K, gap dependence               {K_from_gap:.4e}")
print(f"overlap gain / K, computed      {ring_gain:.4f}")
print(f"overlap gain / K, formula       {ring_gain_theory:.4f}")
print(f"six sites: splitting/J0         {reduction_exact:.5f}")
print(f"six sites: overlap              {reduction_overlap:.5f}")
print("BATH DIAGONALIZATION")
print(f"cutoff wc                       {wc:.1f} meV")
print(f"bare splitting J0               {J0:.4f} meV")
print(f"normal splitting                {Jn_bath:.4f} meV")
print(f"superconducting splitting       {Js_bath:.4f} meV")
print(f"ratio                           {Js_bath / Jn_bath:.4f}")
print(f"ratio with doubled cutoff       {Js_high / Jn_high:.4f}")
print(f"J_n shift, coarser modes        {Jn_coarse - Jn_bath:.1e} meV")
print(f"J_s shift, one more quantum     {Js_more - Js_bath:.1e} meV")
print(f"normal decay rate, computed     {rate_bath:.4f} meV")
print(f"normal decay rate, formula      {rate_zero:.4f} meV")
print("NEGLECTED EFFECTS")
print(f"thermal change of ln J_n        {K * thermal_closed:.1e}")
print(f"finite J/(2*gap), ln J_s, J=J_n {-finite_J:.1e}")
print(f"10% larger gap, ln J_s          {gap_change:.4f}")
print(f"well asymmetry assumed          {asymmetry:.3f} meV")
print(f"level-separation ratio, fixed J {biased_ratio:.4f}")
print(f"normal decay rate at 9 K        {rate_warm:.4f} meV")
print("PASS")
```

It prints:

```
INPUTS (round model values)
normal splitting J_n            0.200 meV
gap parameter                   1.500 meV
pair threshold 2*gap            3.000 meV
coupling K                      0.050 (no unit)
temperature                     0.20 K
thermal energy kT               0.0172 meV
RESULT
e*gap/(2*J_n)                   10.194 (no unit)
gain from missing pairs, ln     0.1354
loss from pile-up, ln           0.0193
net ln(J_s/J_n)                 0.1161
ratio J_s/J_n                   1.1231
superconducting splitting J_s   0.2246 meV
increase J_s-J_n                0.0246 meV
increase as frequency           5.95 GHz
PAIR SPECTRUM
R at threshold                  1.5708
R at 4*gap                      1.2111
R at 10*gap                     1.0505
pile-up integral                0.38629
ELECTRON OVERLAPS ON A RING (hopping = 1)
K, golden rule                  5.0661e-04
K, normal size dependence       5.0572e-04
K, gap dependence               5.1703e-04
overlap gain / K, computed      1.3597
overlap gain / K, formula       1.3538
six sites: splitting/J0         0.91121
six sites: overlap              0.91121
BATH DIAGONALIZATION
cutoff wc                       20.0 meV
bare splitting J0               0.2518 meV
normal splitting                0.1992 meV
superconducting splitting       0.2248 meV
ratio                           1.1282
ratio with doubled cutoff       1.1274
J_n shift, coarser modes        3.4e-05 meV
J_s shift, one more quantum     -1.6e-07 meV
normal decay rate, computed     0.0164 meV
normal decay rate, formula      0.0157 meV
NEGLECTED EFFECTS
thermal change of ln J_n        1.3e-03
finite J/(2*gap), ln J_s, J=J_n -1.5e-04
10% larger gap, ln J_s          0.0048
well asymmetry assumed          0.050 meV
level-separation ratio, fixed J 1.1162
normal decay rate at 9 K        0.1225 meV
PASS
```
